\section*{The tadpole electron-phonon self-energy and when it may be dropped}

\section{The diagram and the relaxed structure}

Q: The temperature shifts of the gaps I measure are computed from the Fan-Migdal and Debye-Waller self-energies. A third diagram of the same order, the tadpole, is set to zero. What does it describe?

A: Take one vibrational coordinate $Q$ of mass $M$ and force constant $K=M\omega^2$, coupled linearly to levels with occupation operators $n_m$. In atomic units with $k_B=1$,
\begin{equation}
H=\frac{P^2}{2M}+\frac12KQ^2-F_NQ+\sum_m(\varepsilon_m+\gamma_mQ)\,n_m ,
\end{equation}
where $\gamma_m=\partial\varepsilon_m/\partial Q$ and $F_N$ is the force at $Q=0$ from everything except these electrons. With $Q=l(b+b^\dagger)$ and $l^2=1/(2M\omega)$ the coupling energy is $g_m=\gamma_ml$. In equilibrium $\langle P\rangle$ is constant, so the mean force $-\langle\partial H/\partial Q\rangle$ vanishes:
\begin{equation}
K\langle Q\rangle=F_N-\sum_m\gamma_mf_m,\qquad f_m=\langle n_m\rangle .
\label{balance}
\end{equation}
Replacing $Q$ by its mean in $\gamma_nQn_n$ shifts level $n$ by $\gamma_n\langle Q\rangle$. Because $l^2\cdot 2/\omega=1/(M\omega^2)=1/K$, this is
\begin{equation}
\Sigma^T_n=\gamma_n\langle Q\rangle=g_n\left(-\frac{2}{\omega}\right)\Big(\sum_mg_mf_m-lF_N\Big).
\end{equation}
The factors are those of the diagram. The phonon line $D(i\nu)=-2\omega/(\nu^2+\omega^2)$ carries zero frequency and gives $-2/\omega$. The closed loop $T\sum_{j}G_m(i\omega_j)e^{i\omega_j0^+}$ is $G_m$ at imaginary time $0^-$, which is $f_m$. The tadpole is a static displacement of the atoms times the slope of the level.

Q: Why may it be dropped?

A: A structure relaxed with occupations $f^0_m$ has no net force at $Q=0$. The Born-Oppenheimer energy $\frac12KQ^2-F_NQ+\sum_m(\varepsilon_m+\gamma_mQ)f^0_m$ has slope $-F_N+\sum_m\gamma_mf_m^0$ there, so relaxation means $F_N=\sum_m\gamma_mf^0_m$. Inserting this in Eq.~\eqref{balance},
\begin{equation}
\Sigma^T_n=-\frac{\gamma_n}{K}\sum_m\gamma_m\,\delta f_m,\qquad \delta f_m=f_m-f^0_m .
\label{tad}
\end{equation}
The electron loop is not small. It is cancelled by $F_N$ when the occupations are those of the relaxation. In a harmonic potential nothing else displaces the atoms, and the tadpole is then zero; a cubic force constant adds a second contribution, treated in the last answer. At an unrelaxed geometry $\langle Q\rangle$ is the Newton step, force over force constant, towards the minimum, and the tadpole is $\gamma_n$ times that step.

\section{Adding a carrier}

Q: Can you show that the energy comes out wrong without it?

A: This model is solvable, since every $n_m$ is conserved. With $S=\sum_m\gamma_m(n_m-f^0_m)$, completing the square gives $\frac12KQ^2+SQ=\frac12K(Q+S/K)^2-S^2/2K$. The frequency is unchanged, so the vibrational free energy cancels between charge states at any temperature. I define the level energy as the free-energy difference $F(n_a{=}1)-F(n_a{=}0)$. Let $a$ be empty in the reference and let $S_b=\gamma_b\delta n_b$ come from another level. Then
\begin{equation}
\Delta\varepsilon_a=-\frac{(\gamma_a+S_b)^2-S_b^2}{2K}=-\frac{\gamma_a^2}{2K}-\frac{\gamma_aS_b}{K}.
\label{exact}
\end{equation}
The Fan term follows from second-order perturbation theory in $g_a(b+b^\dagger)$ about the mean position. An electron added to the empty level, with $N_B$ phonons present, emits with weight $N_B+1$ and denominator $-\omega$ and absorbs with weight $N_B$ and denominator $+\omega$, which sums to $-g_a^2/\omega$. If the level is filled, the excitation is a hole, whose energy drops by the same amount; the level energy is minus the hole energy and rises by $g_a^2/\omega$. Both cases are contained in the on-shell Fan expression
\begin{equation}
\Sigma^F_a=g_a^2\left[\frac{N_B+1-f_a}{-\omega}+\frac{N_B+f_a}{\omega}\right]=(2f_a-1)\frac{g_a^2}{\omega},
\qquad \frac{g_a^2}{\omega}=\frac{\gamma_a^2}{2M\omega^2}=\frac{\gamma_a^2}{2K}.
\end{equation}
For addition with $S_b=0$, Fan alone reproduces Eq.~\eqref{exact}. For removal it has the wrong sign, although the same two states are connected; Eq.~\eqref{tad} with $\delta f_a=1$ adds $-2g_a^2/\omega$ and restores $-g_a^2/\omega$. The last term of Eq.~\eqref{exact} contains $\gamma_b$, which $\Sigma^F_a$ does not, and it is the tadpole exactly.

Take $K=5$~eV/\AA$^2$, $M=50$~u, $\gamma_a=0.3$ and $\gamma_b=-0.2$~eV/\AA, with $b$ filled in the reference ($\hbar\omega=0.0204$~eV). Then $\gamma_a^2/2K=0.09/10=0.009$~eV. Addition gives $-0.009$~eV. With $a$ filled, $\langle Q\rangle=-0.3/5=-0.06$~\AA, and removal gives $+0.009-0.018=-0.009$~eV. A hole in $b$ has $S_b=(-0.2)(-1)=0.2$~eV/\AA, so $\langle Q\rangle=-0.04$~\AA, $\Sigma^T_a=0.3\times(-0.04)=-0.012$~eV, and the total is $-0.021$~eV. The numerical check confirms these sums by grid diagonalisation at 0 and 300~K, for relaxed and unrelaxed references.

Q: In a density-functional calculation, which $\gamma$ and which $K$ belong in Eq.~\eqref{tad}?

A: In mean field the energy $E(Q,\{f\})$ is stationary in the orbitals, so $\partial E/\partial f_m=\varepsilon_m$ (Janak's theorem). Expanding about the relaxed point,
\begin{equation}
E=E_0+\tfrac12KQ^2+\sum_m\delta f_m(\varepsilon_m+\gamma_mQ)+\dots,\qquad
\gamma_m=\frac{\partial^2E}{\partial Q\,\partial f_m}=\frac{d\varepsilon_m}{dQ}\bigg|_{f}.
\end{equation}
Minimising gives Eq.~\eqref{tad} to first order in $\delta f$, with $K$ the curvature of the self-consistent energy and $\gamma_m$ the self-consistent, screened slope at both vertices. The terms in $\delta f^2$ shift levels at fixed $Q$ and are a separate, purely electronic effect.

A two-site spinless model tests this: site energies $\pm(\Delta+\beta u)$, hopping $-t$, Hartree energy $U(n_1^2+n_2^2)/2$, spring $K_0u^2/2$, lower level filled. With $m=n_1-n_2$ the site potentials $Un_{1,2}$ differ from their mean by $\pm Um/2$, so the levels are a constant $\pm\eta$, with $\eta=\sqrt{d^2+t^2}$, $d=\Delta+\beta u+Um/2$ and $m=-d/\eta$. Then $dm/dd=-1/\eta+d^2/\eta^3=-t^2/\eta^3$, so $\delta d=\beta\delta u-(Ut^2/2\eta^3)\delta d$. Using $d\eta/dd=d/\eta$ and the Hellmann-Feynman slope $dE/du=K_0u+\beta m$,
\begin{equation}
\gamma_c=\frac{\beta d/\eta}{\epsilon},\qquad K=K_0-\frac{\beta^2t^2}{\eta^3\epsilon},\qquad \epsilon=1+\frac{Ut^2}{2\eta^3}.
\end{equation}
For $\Delta=0.5$, $t=1$, $U=2$~eV, $\beta=1$~eV/\AA, $K_0=5$~eV/\AA$^2$ and $\delta f_c=0.001$, the screened vertex gives $-0.14375\times0.001/4.5288=-3.174\times10^{-5}$~\AA, against $-3.176\times10^{-5}$~\AA\ from re-relaxation. The bare vertex $0.27187$~eV/\AA\ gives $-6.00\times10^{-5}$~\AA.

\section{The crystal}

Q: Does one photoexcited electron in a crystal move the atoms?

A: Not measurably, if it is delocalised. Let $\delta u$ be the same internal displacement in each of $N$ cells, at fixed cell shape. The energy is $\frac12NK\delta u^2+\delta u\sum_{nk\sigma}\gamma_{nk}\delta f_{nk}$, with $K$ per cell, and its minimum lies at
\begin{equation}
\delta u=-\frac{1}{KN}\sum_{nk\sigma}\gamma_{nk}\,\delta f_{nk}.
\label{crystal}
\end{equation}
One carrier gives $\delta u=-\gamma/KN$ and an energy gain $\gamma^2/2KN$, both vanishing as $N\to\infty$. Fan and Debye-Waller terms stay finite because they add $N$ wavevectors of weight $1/N$ each. For delocalised carriers the electron-loop tadpole has a single wavevector and needs of order $N$ of them.

A dimerised chain shows the size. Its hoppings are $t_0\pm\alpha u$, the spring energy per cell is $K_0u^2/2$, the electrons do not interact, and the lower band is filled with both spins. The Bloch matrix has off-diagonal element $-(t_0+\alpha u)-(t_0-\alpha u)e^{-ik}$, whose modulus gives
\begin{equation}
\varepsilon_{ck}=-\varepsilon_{vk}=2\sqrt{t_0^2\cos^2\tfrac k2+\alpha^2u^2\sin^2\tfrac k2},\qquad
\gamma_{ck}=-\gamma_{vk}=\frac{4\alpha^2u\sin^2\frac k2}{\varepsilon_{ck}} .
\end{equation}
At $k=\pi$ the gap is $4\alpha u$ and $\gamma_c=2\alpha$; elsewhere $\gamma_{ck}$ is smaller, since $\varepsilon_{ck}\ge2\alpha u|\sin\frac k2|$. The matrix is linear in $u$, so second-order perturbation theory gives $\varepsilon_{v}''=-\varepsilon_c''=-2|\gamma_{cv}|^2/(\varepsilon_c-\varepsilon_v)$, with $\gamma_{cv}$ the interband element of $\partial h/\partial u$. Two spins give $K=K_0-4\langle|\gamma_{cv}|^2/(\varepsilon_c-\varepsilon_v)\rangle_k$, where $\langle\ \rangle_k$ is the zone average.

For $t_0=1$~eV, $\alpha=2.5$~eV/\AA, $K_0=30$~eV/\AA$^2$ the minimum is at $u_0=0.09557$~\AA, with gap $0.9557$~eV and $K=14.38$~eV/\AA$^2$. The electron force $+2.867$~eV/\AA\ cancels the spring force $-2.867$~eV/\AA. Starting $0.005$~\AA\ off the minimum, the tadpole step is $-0.0049$~\AA. With $x=0.01$ added electrons per cell, in an imposed uniform state, the force is $-0.04999$~eV/\AA, so
\begin{align}
\delta u&=-0.04999/14.38=-0.003476\ \text{\AA}=-0.00657\ \text{bohr},\\
\delta E_g&=10\times(-0.003476)=-0.0348\ \text{eV}=-0.00128\ \text{hartree}.
\end{align}
Re-relaxation gives $-0.003533$~\AA\ and $-0.0353$~eV, larger by 1.6\% of the tadpole value. The terms left out of Eq.~\eqref{crystal} are quadratic in $x$, so this relative error should halve with $x$; at $x=0.005$ it is 0.8\%, and the program tests the ratio. Using $K_0$ for $K$ would miss by about a factor of two. For one electron, again with $u$ held equal in all cells, $N\delta u$ is $-0.35046$~\AA\ at $N=200$ and $-0.34905$~\AA\ at $N=400$, approaching $-\gamma_c/K=-0.3477$~\AA. The uniform state is a constraint here, not the ground state of this one-dimensional chain with static atoms. If each cell may relax on its own, one electron self-traps with a local displacement of about $-0.06$~\AA\ and gains about $0.055$~eV at both $N=100$ and $N=200$, and the state at $x=0.01$ localises as well. The $1/N$ law describes carriers that stay delocalised.

Q: Why do only some modes respond?

A: Write the energy change at first order as $-\sum_{q\nu}F_{q\nu}Q_{q\nu}$. If the Hamiltonian and the occupations are invariant under a symmetry operation, a displacement pattern and its image cost the same energy, so this linear form is invariant. A lattice translation $R$ multiplies $Q_{q\nu}$ by $e^{iq\cdot R}$, which requires $F_{q\nu}(1-e^{iq\cdot R})=0$ for every $R$, hence $q=0$. Under the remaining operations the $q=0$ forces obey $F=D(S)F$, with $D(S)$ the matrices of the mode's representation. Averaging over the group $G$ gives $F=|G|^{-1}\sum_SD(S)F$. This average projects on the fully symmetric representation and vanishes for every other irreducible one. Fully symmetric $q=0$ optical modes are the free internal parameters of a structure. Bi, Sb and wurtzite GaN have one; diamond and zincblende structures have none, and their symmetric tadpole acts only through strain, which a fixed cell excludes.

In a ring of 40 cells, filling the lowest empty level with both spins gives a force $-2\times5=-10$~eV/\AA\ on the uniform pattern and zero on the pattern $\cos(2\pi j/5)$. An on-site impurity of $-1$~eV breaks translation. Placed on the first site of cell $j=0$, at a crest of the pattern, it makes the latter force $-1.57$~eV/\AA; elsewhere its size and sign depend on the position of the impurity. A mode odd under inversion, giving site energies $\pm cw$ with $c=1$~eV/\AA, feels no force. A static bias $\pm\Delta_0$ turns the edge level into $\sqrt{(\Delta_0+cw)^2+(2\alpha u_0)^2}$, and for $\Delta_0=0.2$~eV the force is $-2\times0.2/\sqrt{0.2^2+0.4779^2}=-0.772$~eV/\AA, as computed. The rule therefore does not cover trapped or self-trapped carriers, whose distortions can include tadpoles at $q\ne0$, or unequal filling of symmetry-related valleys or degenerate orbitals, which can drive modes that are not fully symmetric.

\section{Heating}

Q: My pump heats the electrons without adding any. What happens then?

A: The occupations still differ from $f^0$. In the chain, particle-hole symmetry pins the chemical potential at zero, and with $\beta_e=1/T_e$ the free energy per cell is $\mathcal F=\frac12K_0u^2-2T_e\langle\sum_n\ln(1+e^{-\beta_e\varepsilon_n})\rangle_k$. Differentiating, $\mathcal F'=K_0u+2\langle\sum_n\gamma_nf_n\rangle_k$, which at $u_0$ equals $2\langle\sum_n\gamma_n\delta f_n\rangle_k$ because the $f^0$ part cancels $K_0u_0$. Differentiating again, with $\gamma_n'=\varepsilon_n''$ from above and $df_n/du=-\beta_ef_n(1-f_n)\gamma_n$,
\begin{equation}
K_T=K_0+4\left\langle\frac{|\gamma_{cv}|^2(f_c-f_v)}{\varepsilon_c-\varepsilon_v}\right\rangle_k-2\beta_e\Big\langle\sum_n\gamma_n^2f_n(1-f_n)\Big\rangle_k .
\end{equation}
The last term is feedback at fixed $T_e$, which both derivatives assume: the displacement narrows the gap and excites more pairs. Without particle-hole symmetry the chemical potential moves with $u$ and adds a term. At $T_e=1000$~K there are $0.000696$ pairs per cell. Electron and hole push the same way, since $\gamma_v\delta f_v=\gamma_c\delta f_c$, so band-edge carriers would give $-2\times5\times0.000696=-0.0070$~eV/\AA; the smaller $\gamma_{ck}$ off the edge gives $-0.006322$~eV/\AA. Dividing by $K=14.38$ gives $-0.000440$~\AA, dividing by $K_T=14.054$ gives $-0.000450$~\AA, and minimising $\mathcal F$ gives $-0.000451$~\AA. The exact value exceeds the two estimates by 2.6\% and 0.2\% of each. The gap shifts by $-0.0045$~eV. The linear treatment also needs a displacement small enough for the force to stay linear along it, which a positive $K_T$ does not guarantee. At $T_e=3000$~K, $K_T$ is still $10.1$~eV/\AA$^2$ and the linear step is $-0.037$~\AA, but the minimum of $\mathcal F$ has moved to $u=0$, a displacement of $-0.0956$~\AA.

Q: In an insulator with no carriers, relaxed and cold, is the tadpole then exactly zero?

A: No. Relaxation cancels the electron loop, but the static line can also end on a phonon loop through a cubic force constant. Add a mode $x$ of the same mass, odd under a symmetry, and couple the level quadratically to it:
\begin{equation}
V=\tfrac12KQ^2+\tfrac12kx^2+\tfrac12\kappa Qx^2+\frac{\kappa^2x^4}{8K}+n\left(\gamma Q+\tfrac12\lambda x^2\right).
\end{equation}
The quartic term bounds $V$ from below, and $Q=x=0$ is the relaxed geometry for $n=0$. Force balance gives $K\langle Q\rangle=-\frac12\kappa\langle x^2\rangle$, while $\langle x\rangle=0$ by parity. To lowest order $\langle x^2\rangle=l_x^2(2N_B+1)$ with $l_x^2=1/(2M\omega_x)$, which is nonzero at 0~K. For $n=1$, substituting $Q=Q'-\gamma/K$ turns $\frac12KQ^2+\gamma Q$ into $\frac12KQ'^2-\gamma^2/2K$ and $\frac12\kappa Qx^2$ into $\frac12\kappa Q'x^2-\gamma\kappa x^2/2K$. This is the $n=0$ potential with $k\to k+\lambda_{\rm eff}$, $\lambda_{\rm eff}=\lambda-\gamma\kappa/K$. Since $\partial F/\partial k=\frac12\langle x^2\rangle$,
\begin{equation}
\Delta\varepsilon=-\frac{\gamma^2}{2K}+\frac12\lambda\langle x^2\rangle-\frac{\gamma\kappa}{2K}\langle x^2\rangle+\dots
\end{equation}
The terms are Fan, Debye-Waller and $\gamma\langle Q\rangle$. The ratio of tadpole to Debye-Waller, $-\gamma\kappa/K\lambda$, depends on neither mass nor temperature, so the tadpole is not of higher order in the vibrational amplitude. In a crystal the loop sums over all wavevectors, $N$ terms of weight $1/N$, and stays finite. At fixed cell it vanishes if symmetry allows no such internal $Q$. A uniform dilation is fully symmetric in every crystal, and for a free cell the same loop acting on it gives zero-point and thermal expansion. The term can also be omitted if the geometry is the thermal mean position, where $\langle Q\rangle=0$ by choice of origin.

Take $k=8$~eV/\AA$^2$, $\kappa=10$~eV/\AA$^3$, $\lambda=1$~eV/\AA$^2$, $\gamma=0.3$~eV/\AA\ and $K$, $M$ as before; the ratio is $-0.3\times10/5=-0.6$. At 0~K, $\langle x^2\rangle=0.001616$~\AA$^2$ and $\langle Q\rangle=-10\times0.001616/10=-0.001616$~\AA\ (diagonalisation: $-0.001614$~\AA). At 300~K, $\langle x^2\rangle=0.003497$~\AA$^2$. In eV,
\begin{align}
0\ \text{K}:&\quad -0.009+0.000808-0.000485=-0.008677\quad(\text{exact }-0.008681),\\
300\ \text{K}:&\quad -0.009+0.001748-0.001049=-0.008301\quad(\text{exact }-0.008317).
\end{align}
Between the two temperatures the exact level rises by $0.00036$~eV; Debye-Waller alone would give $0.00094$~eV. Scaling $\gamma,\kappa\propto s$ and $\lambda\propto s^2$ makes the three terms $O(s^2)$ and the remainder $O(s^4)$. Halving $s$ should divide the error by 16 with the tadpole and by 4 without it; the program finds 15.7 and 4.03 at 0~K, and 15.6 and 4.05 at 300~K. Most of the 0~K error of $-4.3\times10^{-6}$~eV is the next term in the zero-point energy $\frac12\omega_x\sqrt{1+y}$ with $y=\lambda_{\rm eff}/k=0.05$, namely $-\omega_xy^2/16=-0.02586\times0.0025/16=-4.0\times10^{-6}$~eV. The expansion needs $|y|\ll1$. If a localised carrier has a $\gamma$ so large that this is violated, relax the structure and recompute the phonons in its presence.

\section*{Table of computed values}
\begin{verbatim}
(a) K=5.0 eV/A^2, M=50.0 u, gam_a=0.3, gam_b=-0.2 eV/A
hbar w = 0.0204454 eV
l = 0.0452166 A
g_a = 0.013565 eV
g_b = -0.00904333 eV
exact shift of a, relaxed reference = -0.009 eV
Fan a empty = -0.009 eV
Fan a filled = 0.009 eV
tadpole a filled = -0.018 eV
<Q> a filled = -0.06 A
<Q> hole in b = -0.04 A
tadpole on a, hole in b = -0.012 eV
exact shift of a, hole in b = -0.021 eV
(b) k=8.0 eV/A^2, kap=10.0 eV/A^3, lam=1.0 eV/A^2, hbar w_x=0.0258617 eV
T=0 K: <x^2>=0.0016164 A^2, <Q> formula=-0.0016164 A, exact=-0.0016144 A
T=0 K: DW=0.00080818 eV, tadpole=-0.00048491 eV, exact shift=-0.00868106 eV
T=0 K: error with tadpole=-4.33e-06 eV, without=-0.000489 eV
T=0 K: error ratio s=1/s=0.5 with=15.69, without=4.03
T=300 K: <x^2>=0.0034966 A^2, <Q> formula=-0.0034966 A, exact=-0.0034944 A
T=300 K: DW=0.0017483 eV, tadpole=-0.001049 eV, exact shift=-0.00831675 eV
T=300 K: error with tadpole=-1.61e-05 eV, without=-0.00107 eV
T=300 K: error ratio s=1/s=0.5 with=15.61, without=4.05
(c) t0=1.0 eV, alpha=2.5 eV/A, K0=30.0 eV/A^2
u0 = 0.0955725 A
gap = 0.955725 eV
full K = 14.3817 eV/A^2
electron force = 2.86718 eV/A
lattice force = -2.86718 eV/A
gam_c at edge = 5 eV/A
gam_c-gam_v at edge = 10 eV/A
start 0.005 A off minimum: tadpole step=-0.0048966 A
x=0.01 e/cell: force=-0.04999 eV/A, du tadpole=-0.003476 A, exact=-0.0035333 A
x=0.01 e/cell: gap shift tadpole=-0.03476 eV, exact=-0.035333 eV
x=0.01 e/cell: du=-0.0065687 bohr, gap shift=-0.0012774 hartree
x=0.005 e/cell: force=-0.024999 eV/A, du tadpole=-0.0017382 A, exact=-0.0017522 A
x=0.005 e/cell: gap shift tadpole=-0.017382 eV, exact=-0.017522 eV
Te=1000 K: pairs=0.00069627 per cell, force=-0.006322 eV/A, K_T=14.054 eV/A^2
Te=1000 K: du with K=-0.00043959 A, with K_T=-0.00044985 A, exact=-0.00045091 A
Te=1000 K: gap shift tadpole=-0.0044985 eV, exact=-0.0045091 eV
one electron, N=200: du=-0.0017523 A, N*du=-0.35046 A, relaxation=-0.0043689 eV
one electron, N=400: du=-0.00087261 A, N*du=-0.34905 A, relaxation=-0.0021786 eV
-gam_c/K = -0.347665 A
ring N=40 force: q=0 -10 eV/A, q=2pi/5 0.0e+00 eV/A
force q=2pi/5 with -1 eV impurity = -1.56672 eV/A
odd mode force: symmetric 5.6e-13 eV/A, 0.2 eV bias -0.77216 eV/A
(d) Delta=0.5, t=1.0, U=2.0 eV, beta=1.0 eV/A, K0=5.0 eV/A^2, fc=0.001
u0=0.054373 A, bare gam=0.27187, screened gam=0.14375 eV/A, K=4.5288 eV/A^2
du exact=-3.1756e-05 A, screened=-3.1742e-05 A, bare vertex=-6.0031e-05 A
\end{verbatim}
